# The Biersack-Haggmark Correction Length for Repulsive Coulomb Scattering: a program that tests the result

```python
"""
Result under test: for repulsive Coulomb scattering the correction length
delta of the Biersack-Haggmark scattering triangle,
    cos(theta/2) = (p + rho + delta) / (r0 + rho),
equals  delta = p*(sqrt(p^2 + b^2) - p)/b.
Symbols: p impact parameter; b half the head-on closest approach;
r0 closest approach; rho sum of the curvature radii of both paths at closest
approach (centre-of-mass frame); theta centre-of-mass scattering angle.
Tests use b as the unit of length and the initial relative speed as unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

COULOMB = [(1.0, 0.0)]


def delta_closed(p, b=1.0):
    return p * (np.sqrt(p * p + b * b) - p) / b


def triangle_from_definition(p, terms, n_nodes=160):
    """r0, rho, theta, delta for V/Ec = sum 2 c exp(-k r)/r, lengths in b."""
    def v_ratio(r):
        return sum(2 * c * np.exp(-k * r) / r for c, k in terms)

    def force_ratio(r):
        return sum(2 * c * np.exp(-k * r) * (1 / r**2 + k / r)
                   for c, k in terms)

    def radial(r):
        return 1 - v_ratio(r) - (p / r)**2

    r0 = brentq(radial, max(p, 0.5), p + 2.5, xtol=1e-15, rtol=1e-15)
    rho = 2 * (1 - v_ratio(r0)) / force_ratio(r0)
    # r = r0/sin(alpha) removes the square-root singularity at the apse
    x, w = np.polynomial.legendre.leggauss(n_nodes)
    alpha = np.pi / 4 * (x + 1)
    integrand = np.cos(alpha) / np.sqrt(radial(r0 / np.sin(alpha)))
    theta = np.pi - 2 * p / r0 * np.pi / 4 * np.sum(w * integrand)
    delta = (r0 + rho) * np.cos(theta / 2) - p - rho
    return r0, rho, theta, delta


# ---- Test 1: definition by root finding and quadrature against closed forms
head_on = triangle_from_definition(0.0, COULOMB)[0]
assert abs(head_on - 2) < 1e-12
p_grid = np.array([0.02, 0.1, 0.3, 0.7, 1.0, 1.7, 3.0, 7.0, 20.0])
delta_grid = []
worst_quadrature = 0.0
for p in p_grid:
    r0, rho, theta, delta = triangle_from_definition(p, COULOMB)
    s = np.sqrt(1 + p * p)
    assert abs(r0 - (1 + s)) < 1e-11
    assert abs(rho / p**2 - 1) < 1e-9
    assert abs(np.sin(theta / 2) - 1 / s) < 1e-8
    worst_quadrature = max(worst_quadrature, abs(delta - delta_closed(p)))
    # other forms of the result, and the Coulomb limit of the fitted formula
    assert abs(delta - p / (s + p)) < 1e-7
    c_half = np.cos(theta / 2)
    assert abs(delta - c_half / (1 + c_half)) < 1e-7
    big_g = 1 / (np.sqrt(1 + p * p) - p)
    assert abs(delta - p * (r0 - p) / (1 + big_g)) < 1e-7
    delta_grid.append(delta)
assert worst_quadrature < 1e-7
delta_grid = np.array(delta_grid)
assert np.all(np.diff(delta_grid) > 0) and np.all(delta_grid < 0.5)
assert abs(delta_grid[0] / p_grid[0] - 1) < 0.03   # delta -> p at small p
assert abs(delta_grid[-1] - 0.5) < 0.001           # delta -> b/2 at large p


# ---- Test 2: Newton's equations for two moving particles
def two_body(p, m1, m2, start=1e6):
    total = m1 + m2
    mu = m1 * m2 / total
    f1, f2 = m2 / total, m1 / total
    speed = np.sqrt(1 - 2 / start)

    def accelerations(y):
        sep = y[0:2] - y[2:4]
        force = mu * sep / np.hypot(*sep)**3
        return force / m1, -force / m2

    def rhs(t, y):
        a1, a2 = accelerations(y)
        return np.concatenate([y[4:8], a1, a2])

    def apse(t, y):
        return np.dot(y[0:2] - y[2:4], y[4:6] - y[6:8])
    apse.direction = 1

    y_start = np.array([-start * f1, p * f1, start * f2, -p * f2,
                        speed * f1, 0.0, -speed * f2, 0.0])
    sol = solve_ivp(rhs, (0, 2 * start), y_start, method="DOP853",
                    rtol=1e-11, atol=1e-12, events=apse)
    assert sol.success and len(sol.y_events[0]) == 1
    y = sol.y_events[0][0]
    radii, gaps = [], []
    for i, acc in enumerate(accelerations(y)):
        pos, vel = y[2 * i:2 * i + 2], y[4 + 2 * i:6 + 2 * i]
        radius = np.hypot(*vel)**3 / abs(vel[0] * acc[1] - vel[1] * acc[0])
        centre = pos + radius * acc / np.hypot(*acc)
        radii.append(radius)
        gaps.append(abs(centre[1] - y_start[2 * i + 1]) - radius)
    y_end = sol.y[:, -1]
    v_rel = y_end[4:6] - y_end[6:8]
    theta = np.arctan2(v_rel[1], v_rel[0])
    kick = y_end[6:8] - y_start[6:8]
    recoil_fraction = m2 / m1 * np.dot(kick, kick)
    return sum(radii), sum(gaps), theta, recoil_fraction


worst_orbit = 0.0
for p, m1, m2 in [(0.3, 1.0, 3.0), (1.0, 2.0, 1.0), (2.5, 1.0, 200.0)]:
    rho, gap, theta, recoil_fraction = two_body(p, m1, m2)
    # finite starting distance 1e6 b leaves errors up to about 1e-5
    assert abs(rho - p * p) < 5e-5
    assert abs(theta - 2 * np.arctan(1 / p)) < 3e-5
    expected = 4 * m1 * m2 / (m1 + m2)**2 / (1 + p * p)
    assert abs(recoil_fraction - expected) < 3e-5
    worst_orbit = max(worst_orbit, abs(gap - delta_closed(p)))
assert worst_orbit < 3e-5

# ---- Worked example: 1 MeV proton on one atom of fcc lead
z1, z2 = 1, 82
energy_ev = 1.0e6
p_nm = 1.0e-4
mass1 = const.m_p
mass2 = 207.2 * const.atomic_mass
e_cm_ev = energy_ev * mass2 / (mass1 + mass2)
coulomb_ev_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
b_nm = z1 * z2 * coulomb_ev_nm / (2 * e_cm_ev)
s_nm = np.hypot(p_nm, b_nm)
r0_nm = b_nm + s_nm
rho_nm = p_nm**2 / b_nm
delta_nm = delta_closed(p_nm, b_nm)
cos_half = (p_nm + rho_nm + delta_nm) / (r0_nm + rho_nm)
theta_ex = 2 * np.arccos(cos_half)
cos_half_no = (p_nm + rho_nm) / (r0_nm + rho_nm)
theta_no = 2 * np.arccos(cos_half_no)
t_max_ev = 4 * mass1 * mass2 / (mass1 + mass2)**2 * energy_ev
recoil_ev = t_max_ev * np.sin(theta_ex / 2)**2
recoil_no_ev = t_max_ev * np.sin(theta_no / 2)**2
theta_quad = triangle_from_definition(p_nm / b_nm, COULOMB)[2]
assert abs(theta_ex - theta_quad) < 1e-8

# ---- Effects left out of the bare Coulomb model
a_nm = (0.88534 * const.physical_constants["Bohr radius"][0] * 1e9
        / (z1**0.23 + z2**0.23))
zbl = [(0.18175, 3.19980), (0.50986, 0.94229),
       (0.28022, 0.40290), (0.02817, 0.20162)]
zbl_terms = [(c, k * b_nm / a_nm) for c, k in zbl]
screened = []
for p_test in (1e-4, 1e-3, 1e-2):
    x = p_test / b_nm
    r0s, rhos, ths, ds = triangle_from_definition(x, zbl_terms)
    fine = triangle_from_definition(x, zbl_terms, 320)
    assert abs(ths - fine[2]) < 1e-8 and abs(ds - fine[3]) < 1e-5
    th_c = 2 * np.arctan(1 / x)
    mixed = 1 - (x + rhos + delta_closed(x)) / (r0s + rhos)
    screened.append((p_test, th_c, ths, delta_closed(x), ds, mixed))
ratios = [row[2] / row[1] for row in screened]
assert 1 > ratios[0] > ratios[1] > ratios[2]

rest_ev = mass1 * const.c**2 / const.e
pv_ev = energy_ev * (energy_ev + 2 * rest_ev) / (energy_ev + rest_ev)
relativity_pct = 100 * (2 * energy_ev / pv_ev - 1)
v_rel = np.sqrt(2 * energy_ev * const.e / mass1)
sommerfeld = z1 * z2 * const.fine_structure * const.c / v_rel
mu = mass1 * mass2 / (mass1 + mass2)
wave_k_nm = mu * v_rel / const.hbar * 1e-9
assert abs(wave_k_nm * b_nm / sommerfeld - 1) < 1e-6
step = 1e-3
x_ex = p_nm / b_nm
slope = (triangle_from_definition(x_ex + step, COULOMB)[2]
         - triangle_from_definition(x_ex - step, COULOMB)[2]) / (2 * step)
assert abs(slope + 2 / (1 + x_ex**2)) < 1e-5
# linear estimate of the least spread for packets with uncorrelated position
# and direction: position part and momentum part balanced
blur_deg = np.degrees(np.sqrt(abs(slope) / sommerfeld))
nuclear_nm = 1.2e-6 * (1 + 207.2**(1 / 3))
electron_loss_ev = 4 * const.m_e * mass1 / (const.m_e + mass1)**2 * energy_ev
debye_k, temp_k, lattice_nm = 100.0, 300.0, 0.495
thermal_nm = 1e9 * np.sqrt(3 * const.hbar**2 * temp_k
                           / (mass2 * const.k * debye_k**2))
path_um = lattice_nm**3 / 4 / (np.pi * p_nm**2) * 1e-3

print(f"largest |delta error|, quadrature: {worst_quadrature:.1e} b")
print(f"largest |delta error|, two-body orbits: {worst_orbit:.1e} b")
print(f"head-on closest approach: {head_on:.6f} b")
for x, d in zip(p_grid[[1, 4, 6, 8]], delta_grid[[1, 4, 6, 8]]):
    print(f"p = {x:.1f} b: delta by quadrature = {d:.5f} b")
print(f"proton energy (lab): {energy_ev/1e6:.3f} MeV")
print(f"centre-of-mass energy: {e_cm_ev/1e6:.5f} MeV")
print(f"e^2/(4 pi eps0): {coulomb_ev_nm:.5f} eV nm")
print(f"impact parameter p: {p_nm:.3e} nm")
print(f"b: {b_nm:.4e} nm")
print(f"sqrt(p^2+b^2): {s_nm:.4e} nm")
print(f"closest approach r0: {r0_nm:.4e} nm")
print(f"curvature sum rho: {rho_nm:.4e} nm")
print(f"correction length delta: {delta_nm:.4e} nm")
print(f"delta if 2b is wrongly used for b: "
      f"{delta_closed(p_nm, 2*b_nm):.4e} nm")
print(f"cos(theta/2): {cos_half:.5f}")
print(f"theta: {np.degrees(theta_ex):.2f} deg")
print(f"cos(theta/2) with delta = 0: {cos_half_no:.5f}")
print(f"theta with delta = 0: {np.degrees(theta_no):.2f} deg")
print(f"largest possible recoil energy: {t_max_ev/1e3:.3f} keV")
print(f"recoil energy: {recoil_ev/1e3:.3f} keV")
print(f"recoil energy with delta = 0: {recoil_no_ev/1e3:.3f} keV")
print(f"ZBL screening length a: {a_nm:.5f} nm")
for p_test, th_c, th_s, d_c, d_s, mixed in screened:
    print(f"p = {p_test:.0e} nm:")
    print(f"  theta Coulomb {np.degrees(th_c):.4f} deg, "
          f"ZBL {np.degrees(th_s):.4f} deg")
    print(f"  delta Coulomb {d_c*b_nm:.4e} nm, ZBL {d_s*b_nm:.4e} nm")
    print(f"  ZBL/Coulomb: theta {th_s/th_c:.4f}, delta {d_s/d_c:.4f}")
    print(f"  1-cos(theta/2), ZBL r0 and rho, Coulomb delta: {mixed:.3e}")
    print(f"  1-cos(theta/2), full ZBL: {2*np.sin(th_s/4)**2:.3e}")
print(f"relativistic change of Coulomb constant/(momentum*speed): {relativity_pct:.3f} %")
print(f"Sommerfeld parameter k*b: {sommerfeld:.2f}")
print(f"least theta spread (linear estimate, uncorrelated packet): {blur_deg:.1f} deg")
print(f"sum of nuclear radii (rough): {nuclear_nm:.1e} nm")
print(f"largest loss to a free electron: {electron_loss_ev/1e3:.2f} keV")
print(f"Pb Debye temperature (rough input): {debye_k:.0f} K")
print(f"Pb lattice constant (rough input): {lattice_nm:.3f} nm")
print(f"Pb rms displacement per axis at {temp_k:.0f} K: {thermal_nm:.3f} nm")
print(f"mean path between hits within p: {path_um:.0f} um")
print("no test failed")
```

It prints:

```
largest |delta error|, quadrature: 8.4e-11 b
largest |delta error|, two-body orbits: 2.5e-06 b
head-on closest approach: 2.000000 b
p = 0.1 b: delta by quadrature = 0.09050 b
p = 1.0 b: delta by quadrature = 0.41421 b
p = 3.0 b: delta by quadrature = 0.48683 b
p = 20.0 b: delta by quadrature = 0.49969 b
proton energy (lab): 1.000 MeV
centre-of-mass energy: 0.99516 MeV
e^2/(4 pi eps0): 1.43996 eV nm
impact parameter p: 1.000e-04 nm
b: 5.9326e-05 nm
sqrt(p^2+b^2): 1.1627e-04 nm
closest approach r0: 1.7560e-04 nm
curvature sum rho: 1.6856e-04 nm
correction length delta: 2.7431e-05 nm
delta if 2b is wrongly used for b: 4.6499e-05 nm
cos(theta/2): 0.86004
theta: 61.36 deg
cos(theta/2) with delta = 0: 0.78034
theta with delta = 0: 77.42 deg
largest possible recoil energy: 19.258 keV
recoil energy: 5.013 keV
recoil energy with delta = 0: 7.531 keV
ZBL screening length a: 0.01248 nm
p = 1e-04 nm:
  theta Coulomb 61.3575 deg, ZBL 61.0564 deg
  delta Coulomb 2.7431e-05 nm, ZBL 2.6634e-05 nm
  ZBL/Coulomb: theta 0.9951, delta 0.9710
  1-cos(theta/2), ZBL r0 and rho, Coulomb delta: 1.363e-01
  1-cos(theta/2), full ZBL: 1.386e-01
p = 1e-03 nm:
  theta Coulomb 6.7902 deg, ZBL 6.6383 deg
  delta Coulomb 2.9637e-05 nm, ZBL 2.5062e-05 nm
  ZBL/Coulomb: theta 0.9776, delta 0.8456
  1-cos(theta/2), ZBL r0 and rho, Coulomb delta: 1.424e-03
  1-cos(theta/2), full ZBL: 1.678e-03
p = 1e-02 nm:
  theta Coulomb 0.6798 deg, ZBL 0.4580 deg
  delta Coulomb 2.9663e-05 nm, ZBL 1.0835e-05 nm
  ZBL/Coulomb: theta 0.6737, delta 0.3653
  1-cos(theta/2), ZBL r0 and rho, Coulomb delta: -5.295e-07
  1-cos(theta/2), full ZBL: 7.986e-06
relativistic change of Coulomb constant/(momentum*speed): 0.053 %
Sommerfeld parameter k*b: 12.96
least theta spread (linear estimate, uncorrelated packet): 11.5 deg
sum of nuclear radii (rough): 8.3e-06 nm
largest loss to a free electron: 2.18 keV
Pb Debye temperature (rough input): 100 K
Pb lattice constant (rough input): 0.495 nm
Pb rms displacement per axis at 300 K: 0.015 nm
mean path between hits within p: 965 um
no test failed
```
